# One-fourth-power law for holes in reduced Sr-doped LaCrO3

## Definitions and conventions

The solid is $\mathrm{La}_{1-A}\mathrm{Sr}_A\mathrm{CrO}_{3-d}$. All defect contents are numbers per formula unit:

- $A$ is the strontium content; each Sr replaces La and is an acceptor of charge $-1$ relative to the perfect lattice.
- $d$ is the content of oxygen vacancies, each of relative charge $+2$.
- $p$ is the content of holes. A hole is a Cr ion in the state 4+ instead of 3+.
- $n$ is the content of electrons, neglected until its own section.

The oxygen pressure is $P$, the reference pressure is $P_0=760$ Torr, $T$ is the temperature and $k$ is Boltzmann's constant. The local exponent is $m=d\ln p/d\ln P$ at fixed $A$ and $T$; in a derivative such as this, the leading $d$ is the differential sign.

The result is the limiting law

$$p\to p_{\rm lim}=\sqrt{\frac{KA}{6-A}}\left(\frac{P}{P_0}\right)^{1/4},\qquad p\ll A, \tag{1}$$

where $K$ is the mass-action constant defined below. It assumes that oxygen in the solid is in equilibrium with the gas, that the perovskite phase is intact, that vacancies are doubly charged, and that protons and other charged defects are scarce. Equation (1) describes hole density. Conductivity has the same exponent if hole mobility is constant and other carriers contribute little.

## Mass action from counting

Reduction removes a lattice oxygen and consumes two holes:

$$\mathrm{O_{lattice}}+2\,\mathrm{hole}\rightleftharpoons \mathrm{vacancy}+\tfrac12\mathrm{O_2}.$$

Charge is conserved: two positive holes disappear and one vacancy of charge $+2$ appears. Neutrality of the whole crystal requires

$$p+2d=A. \tag{2}$$

Let $g=H-TS$ be the free energy of this reaction at $P_0$, without the entropy of arranging defects on sites. An ideal gas at pressure $P$ adds $\tfrac12kT\ln(P/P_0)$ for the half molecule released. Here $H$ and $S$ are taken as independent of temperature and composition.

A crystal of $N$ formula units has $3N$ oxygen sites and $N$ Cr sites. With $N_V$ vacancies and $N_h$ holes placed at random, its statistical weight is

$$W=\binom{3N}{N_V}\binom{N}{N_h}\exp\!\left[-N_V\left(\frac{g}{kT}+\frac12\ln\frac{P}{P_0}\right)\right].$$

Adding one vacancy changes $N_h$ to $N_h-2$. The two binomials then change by the factors

$$\frac{3N-N_V}{N_V+1}\quad\text{and}\quad\frac{N_h(N_h-1)}{(N-N_h+1)(N-N_h+2)}.$$

At the most probable composition the weight is stationary, so the product of these factors and the exponential factor for one vacancy is one. For large $N$ the isolated integers are negligible. With $d=N_V/N$ and $p=N_h/N$,

$$\frac{3-d}{d}\,\frac{p^2}{(1-p)^2}=K\left(\frac{P}{P_0}\right)^{1/2},\qquad K=e^{(H-TS)/kT}. \tag{3}$$

The sign in $K$ follows from the direction of reaction. $H$ belongs to reduction, while (3) has the holes in the numerator, as for oxidation. A larger cost of reduction therefore leaves more holes.

Equation (3) was tested against the mean hole content from an explicit sum over all $N_V$, for 400,000 formula units and the example parameters below. At $10^{-10}$, $10^{-13}$, $10^{-15}$ and $10^{-17}$ Torr the two agreed within 0.2 percent.

## The reduced limit

Equation (2) gives $d=(A-p)/2$. When vacancies compensate nearly all acceptors, $p\ll A$ and $d$ approaches $A/2$. The vacancy factor in (3) then approaches a constant:

$$\frac{d}{3-d}\to\frac{A/2}{3-A/2}=\frac{A}{6-A}.$$

Since $p\ll A<1$, also $1-p\to1$. Equation (3) becomes

$$p^2=\frac{KA}{6-A}\left(\frac P{P_0}\right)^{1/2},$$

and its positive square root is (1). The exponent has two sources. Half an oxygen molecule supplies $P^{1/2}$, and the two holes in the reaction require a square root. The fixed vacancy content prevents a further pressure dependence.

The charge of the vacancy matters. If each vacancy had charge $+1$, only one hole would be consumed per vacancy, neutrality would be $p+d=A$, and mass action would contain $p/(1-p)$ to the first power. In the reduced limit $d\to A$, and $p\propto P^{1/2}$. A direct sum with $A=0.10$ and a right-hand side of 0.029 in this altered mass-action equation gave the exponent 0.494, near the limiting value one half.

## Full dilute solution and the opposite limit

For $d\ll3$ and $p\ll1$, the site factors in (3) simplify to $3p^2/d=K(P/P_0)^{1/2}$. Define

$$\kappa=\frac K3\left(\frac P{P_0}\right)^{1/2}.$$

Then $p^2=\kappa d$. Substitution of $d=(A-p)/2$ gives

$$p^2+\frac{\kappa}{2}p-\frac{\kappa A}{2}=0.$$

The quadratic formula, with the positive root required for a density, gives

$$p=\frac12\left[-\frac\kappa2+\sqrt{\frac{\kappa^2}{4}+2\kappa A}\right]
=\frac\kappa4\left[\sqrt{1+\frac{8A}\kappa}-1\right]. \tag{4}$$

For $\kappa\ll A$, the term $8A/\kappa$ dominates the square root and $p\to\sqrt{\kappa A/2}$, which is again proportional to $P^{1/4}$.

For $\kappa\gg A$, set $\epsilon=8A/\kappa$ and use $\sqrt{1+\epsilon}-1=\epsilon/2-\epsilon^2/8+\cdots$. The two terms give

$$p=A-\frac{2A^2}{\kappa}+\cdots,\qquad d=\frac{A-p}{2}=\frac{A^2}{\kappa}+\cdots.$$

In this oxidized limit the hole density is pinned at $A$, while the small vacancy content varies as $P^{-1/2}$. The majority defect is set by doping and the minority defect carries the pressure dependence. Reduction exchanges these roles.

## Local exponent and correction

The approach to one fourth follows from the logarithm of (3):

$$2\ln p-2\ln(1-p)+\ln(3-d)-\ln d=\ln K+\tfrac12\ln(P/P_0).$$

The hole terms have the differential

$$2\left(\frac1p+\frac1{1-p}\right)dp=\frac{2}{1-p}\,d\ln p.$$

For the vacancy terms, a change $\delta d$ contributes

$$-\left(\frac1{3-d}+\frac1d\right)\delta d=-\frac{3}{d(3-d)}\,\delta d.$$

Neutrality gives $\delta d=-\tfrac12dp=-\tfrac12p\,d\ln p$, so this contribution is positive. Dividing by $d\ln P$ yields

$$m=\frac{1/2}{\displaystyle\frac{2}{1-p}+\frac{3p}{2d(3-d)}}. \tag{5}$$

In the dilute regime, with $x=p/A$ and $2d=A(1-x)$, the denominator is $2+x/(1-x)=(2-x)/(1-x)$. Hence

$$m=\frac{1-x}{2(2-x)}\simeq\frac14\left(1-\frac x2\right)\quad(x\ll1).$$

The exponent is below one fourth at finite $x$ because the vacancy content still falls slightly as the pressure rises.

The change in vacancy content also contributes to the error of (1), together with the factor $1-p$. Take half the logarithm of (3) and subtract the logarithm of (1):

$$\ln p-\ln(1-p)=\ln p_{\rm lim}+\frac12\left[\ln\frac d{3-d}-\ln\frac A{6-A}\right].$$

For small $p$, $-\ln(1-p)\simeq p$. The bracket vanishes at $d=A/2$, where the derivative of $\ln[d/(3-d)]$ is $3/[d(3-d)]=12/[A(6-A)]$. Since $d-A/2=-p/2$, the bracket is $-6p/[A(6-A)]$, and

$$\ln p\simeq\ln p_{\rm lim}-p\left[1+\frac{3}{A(6-A)}\right].$$

To first order $p$ may be replaced by $p_{\rm lim}$ in the correction:

$$p\simeq p_{\rm lim}(1-cp_{\rm lim}),\qquad c=1+\frac3{A(6-A)}. \tag{6}$$

For implementation, (3) with $d=(A-p)/2$ has one root in $0<p<A$. Its left side tends to zero as $p\to0$ and to infinity as $p\to A$, where $d\to0$. It rises throughout because both terms in the denominator of (5) are positive. A bracketed root search in $\ln p$ is suitable in the reduced regime. Near $p=A$, solving for $d$ avoids subtracting two nearly equal numbers.

## When electrons or interactions enter

Let electrons and holes obey $np=K_i$ in the dilute regime. Neutrality becomes $p+2d=A+n$, while $p^2=\kappa d$ still holds. Since $n=K_i/p$, its differential is $-n\,d\ln p$. Therefore $\delta d=-\tfrac12(p+n)\,d\ln p$, and differentiation of $2\ln p-\ln d=\ln\kappa$ gives

$$m=\frac{1/2}{2+(p+n)/(2d)}. \tag{7}$$

The condition for one fourth is $p+n\ll A$. It is not necessary that holes outnumber electrons. With $A=0.10$, $K_i=10^{-8}$ and $\kappa=2\times10^{-7}$, both densities are near $10^{-4}$, and the calculated exponent is 0.2498. In undoped material with $p\ll n$, neutrality is $n=2d$; (7) then gives $m=1/6$. Thus in this model, which has no other charged defects, it is the acceptor doping that pins the vacancy content and so gives the one-fourth law. Any other mechanism that fixed the vacancy content would give the same exponent, provided that oxygen exchange with the gas stayed in equilibrium.

Interactions change the relation between vacancy content and vacancy activity. Let $a$ be the odds that an oxygen site away from Sr is vacant. A simple binding model lowers the energy by $E_b$ on each oxygen site with at least one Sr neighbour. Each oxygen has four La or Sr neighbours, so for random Sr the fraction of such sites is $f=1-(1-A)^4$. With $b=e^{E_b/kT}$,

$$d=3\left[(1-f)\frac{a}{1+a}+f\frac{ab}{1+ab}\right].$$

Mean-field repulsion can be added as an energy $Jd$ per removed oxygen. Mass action is then

$$\frac{p^2}{(1-p)^2}=a(d)\,e^{Jd/kT}K\left(\frac P{P_0}\right)^{1/2}.$$

As $p\to0$, $d\to A/2$, so $a(d)$ and the exponential tend to constants. The prefactor changes, but the limiting exponent remains one fourth. This argument requires a smooth dependence on $d$; vacancy ordering or phase separation can invalidate it.

## Worked example

Consider a film 100 nm thick with $A=0.10$ at 1273 K. The rough model values are $H=2.8$ eV and $S=8.0\times10^{-4}$ eV/K. Since $kT=0.1097$ eV, they give $K=1.131\times10^7$.

The oxygen pressure is $1.0\times10^{-17}$ Torr, or $1.3\times10^{-20}$ atm. This is an equilibrium oxygen pressure fixed by a buffered gas, not the total pressure in a vacuum chamber. The right side of (3) is $1.297\times10^{-3}$, so

$$p_{\rm lim}=\sqrt{1.297\times10^{-3}\times\frac{0.10}{5.90}}=0.00469.$$

The full solution of (2) and (3) is $p=0.00456$, with

$$d=\frac{0.10-0.00456}{2}=0.0477.$$

Vacancies compensate 95.4 percent of the acceptors. For a cubic cell edge of 0.39 nm, the remaining hole density is $7.7\times10^{19}$ cm$^{-3}$. This is only 4.6 percent of the acceptor density, but the acceptor density is itself $1.7\times10^{21}$ cm$^{-3}$.

The limiting law is 2.9 percent above the full solution. Equation (6) has $c=1+3/(0.10\times5.90)=6.085$ and, with $p_{\rm lim}=0.0046884$ carried to more digits, gives

$$p\simeq0.0046884(1-6.085\times0.0046884)=0.004555,$$

against 0.004558 for the full solution, which removes nearly all of that difference. The two terms in the denominator of (5) are 2.009 and 0.049, so $m=0.5/2.058=0.243$.

The model crosses over slowly:

| $P$ (Torr) | $p/A$ | $m$ |
|---:|---:|---:|
| $10^{-10}$ | 0.868 | 0.057 |
| $10^{-13}$ | 0.360 | 0.189 |
| $10^{-15}$ | 0.136 | 0.229 |
| $10^{-17}$ | 0.046 | 0.243 |
| $10^{-18}$ | 0.026 | 0.246 |

Half of the acceptors are compensated at $6.5\times10^{-13}$ Torr and 90 percent at $2.7\times10^{-16}$ Torr. A rough decomposition limit of $10^{-18}$ Torr is assumed here, not calculated; it leaves about two and a half decades beyond 90 percent compensation. Between $10^{-17}$ and $10^{-18}$ Torr the hole density falls by a factor of 1.757; the pure one-fourth law gives 1.778. A fit inside this window should therefore use (3), or allow an exponent slightly below one fourth.

## Sizes of corrections

**Site counting and electrons.** The dilute formula (4) is 0.34 percent below the full result. Two small effects oppose each other: the finite number of oxygen sites raises the full result, while the factor $1-p$ lowers it. For a rough electron–hole pair energy of 3.0 eV, $K_i=e^{-3.0/0.1097}$ and $n/p$ is about $6\times10^{-8}$. Electrons are negligible here.

**Vacancy interactions.** At $A=0.10$, 34.4 percent of oxygen sites adjoin Sr. A trial binding of 0.20 eV, with $H$ and $S$ held fixed, multiplies $p$ by 0.61. The dilute estimate explains the size: binding multiplies the number of vacancies at given $a$ by $(1-f)+fb\simeq2.8$, so at nearly fixed $d$ the holes fall by about $1/\sqrt{2.8}=0.60$. A trial repulsion $J=2.0$ eV instead multiplies $p$ by 1.51. The local exponents are 0.246 and 0.232. Repulsion moves the exponent further from one fourth at this pressure because it leaves more holes and makes the reduction energy vary with $d$. These are sensitivities to trial energies, not estimates of their actual values. Interactions of this size should be expected, because the Coulomb coupling of the defects is not weak. For a relative permittivity of 20 the Bjerrum length is 0.66 nm, and two vacancies separated by their Wigner–Seitz radius of 0.67 nm repel with about $4kT$. A crude extended Debye–Hückel term, with closest approach between 0.28 and 0.6 nm and $H$ and $S$ held fixed, multiplies $p$ by 0.5 to 0.7 and gives local exponents of 0.246 to 0.247. Random placement is therefore an idealization: the limiting exponent survives it, but the prefactor of (1) is uncertain by far more than the percent-level corrections above.

**Temperature and enthalpy.** In the limit, $p$ varies as $K^{1/2}$. At fixed pressure, a rise of 10 K lowers $p$ by 9.5 percent in that limit and by 9.2 percent in the full solution. An increase of 0.1 eV in $H$ at fixed $S$ multiplies it by 1.58 in the limit and by 1.55 in the full solution. Uncertainty in the reduction enthalpy thus matters much more to the absolute density than the 2.9 percent error of the limiting law.

The temperature figure applies at fixed oxygen pressure. In a hydrogen–steam mixture of fixed composition, $P^{1/2}$ varies as $e^{-h/kT}$, where $h\approx2.6$ eV is the enthalpy of splitting steam into hydrogen and oxygen. Then $KP^{1/2}$ varies only as $e^{(H-h)/kT}$, and a rise of 10 K lowers $p$ by only about 0.7 percent. The sign depends on the buffer: for a CO–CO2 mixture the corresponding enthalpy is about 2.9 eV, larger than $H$, and $p$ rises by about 0.4 percent.

**Ionic conduction.** Let $N_f$ be the number of formula units per volume, $e$ the elementary charge, $\mu_h$ the hole mobility and $D_V$ the vacancy diffusivity. The hole and ionic conductivities are $eN_fp\mu_h$ and $2eN_fd\mu_V$, with $\mu_V=2eD_V/kT$ from the Nernst–Einstein relation. Rough values $\mu_h=0.10$ cm$^2$/Vs and $D_V=10^{-6}$ cm$^2$/s give 1.23 and 0.0047 S/cm. The nearly constant ionic part reduces the exponent of total conductivity only from 0.243 to 0.242.

**Film surfaces.** For a small electrostatic potential $\phi$, vacancies and holes respond as $d\,e^{-2e\phi/kT}$ and $p\,e^{-e\phi/kT}$, while Sr is fixed. Linearizing their charge density $eN_f(2d\,e^{-2e\phi/kT}+p\,e^{-e\phi/kT}-A)$ in Poisson's equation gives the screening length

$$\lambda=\sqrt{\frac{\varepsilon kT}{e^2N_f(4d+p)}},$$

where $\varepsilon$ is the permittivity. The factor four is the square of the vacancy charge number. A relative permittivity of 20 gives $\lambda=0.19$ nm, less than one cell edge. The continuum formula is then only an order-of-magnitude guide. Two such layers occupy 0.4 percent of the film thickness, so weakly charged surfaces should barely alter the film average. The linearization needs $|\phi|$ well below $kT/2e=0.055$ V, which real surfaces can exceed. The nonlinear continuum equation with site limits changes the film-average hole content by about $-0.8$ and $+1.4$ percent for surface potentials of $+0.3$ and $-0.3$ V, and by about $-1.4$ and $+6$ percent for $+0.6$ and $-0.6$ V; these too are order-of-magnitude values.

## Relation to real films

Strontium-doped LaCrO3 is a p-type oxide in which holes move as small polarons, and it is used at high temperature. The doping, temperature and mobility chosen here are of a typical order. The working pressure is not typical of ordinary humid fuel gas: it is more reducing and lies close to the assumed stability limit. At 1273 K it corresponds to hydrogen with about 0.2 percent steam. At the milder $10^{-15}$ Torr, about 2 percent steam, with all else fixed, the model gives $p/A=0.136$ and $m=0.229$. With 50 percent steam, about $2\times10^{-12}$ Torr, it gives $p/A\approx0.6$ and $m\approx0.14$, far from the one-fourth limit.

A film used near room temperature usually breaks the assumption of oxygen exchange with the gas. If its oxygen content is frozen during cooling, $d$ is fixed and (2) fixes $p=A-2d$, provided that electrons stay negligible and Sr stays ionized. If cooling from 1273 K is so fast that no oxygen is exchanged on the way down, the hole content remains 0.00456 for the example, but its exponent with respect to a later change of gas pressure is zero, not 0.243. This condition is demanding for a thin film. With the diffusivity used above, the diffusion time across 100 nm is about $10^{-4}$ s or less, so only slow surface exchange can hold the oxygen content, and an uptake of 0.0023 oxygen per formula unit doubles the frozen hole content. In slower cooling the film exchanges oxygen until some lower temperature, and the frozen hole content is set by the temperature and oxygen pressure at that point. If the oxygen pressure is held fixed, the frozen content is then larger, because $K$ rises on cooling. In a buffered gas of fixed composition the oxygen pressure itself falls on cooling, which offsets most of this rise or reverses it. In the model, equilibrium cooling to 1073 K multiplies $p$ by 8.4 at fixed oxygen pressure, by 1.2 in a hydrogen–steam mixture and by 0.90 in a CO–CO2 mixture. For a fast quench from one fixed annealing temperature, the one-fourth law describes how the frozen hole content depends on the oxygen pressure before cooling, as long as the film was in the reduced limit. Counting mobile holes at low temperature requires a separate treatment of their binding to defects.

If hydrogen and steam set the oxygen pressure, protons may dissolve in the oxide. Their charge must be added to (2) when it is not small compared with $A$; the numbers above exclude it. The main calculated values are in the numerical output that follows.

## Calculated quantities

```
ROUGH MODEL INPUTS
Sr per formula unit A: 0.10
temperature: 1273 K; kT: 0.1097 eV
reduction enthalpy: 2.8 eV; entropy: 8.0e-04 eV/K
reference pressure: 760 Torr
working oxygen pressure: 1.0e-17 Torr = 1.32e-20 atm
rough decomposition limit: 1.0e-18 Torr
cell edge: 0.39 nm; film thickness: 100 nm
MAIN RESULTS
K: 1.131e+07 (dimensionless)
K*sqrt(P/P0): 1.297e-03 (dimensionless)
limiting-law holes: 0.00469 per formula unit
full-solution holes: 0.00456 per formula unit
hole density: 7.68e+19 cm^-3
oxygen vacancies d: 0.04772 per formula unit
acceptors compensated by vacancies: 95.44 %
limiting law above full solution: 2.87 %
first-correction coefficient c: 6.085
first-corrected holes: 0.00455 per formula unit
local exponent: 0.2430
pressure for 50 % compensation: 6.46e-13 Torr
pressure for 90 % compensation: 2.67e-16 Torr
hole ratio, working pressure to limit: 1.757
same ratio from one-fourth law: 1.778
PRESSURE SCAN: P in Torr, p/A, local exponent
1e-05, 0.9994, 0.0003
1e-10, 0.8681, 0.0569
1e-13, 0.3604, 0.1891
1e-15, 0.1358, 0.2286
1e-17, 0.0456, 0.2430
1e-18, 0.0259, 0.2460
CONTROL CASES
exponent at p=n, both far below A: 0.2498
exponent for undoped case with n=2d: 0.1667
exponent for singly charged vacancies: 0.4944
SIZES OF NEGLECTED OR UNCERTAIN EFFECTS
dilute formula relative to site-counted result: -0.34 %
electron-hole pair energy: 3.0 eV; n/p: 6.33e-08
oxygen sites next to Sr: 34.4 %
trial Sr-vacancy binding: 0.20 eV
binding: hole factor 0.610, exponent 0.2457
trial repulsion coefficient: 2.0 eV per unit d
repulsion: hole factor 1.506, exponent 0.2324
hole mobility: 0.10 cm2/Vs
vacancy diffusivity: 1.0e-06 cm2/s
hole conductivity: 1.231 S/cm; ionic: 4.70e-03 S/cm
total-conductivity exponent: 0.2420
relative permittivity: 20; screening length: 0.192 nm
two screening lengths / film thickness: 0.38 %
hole change for +10 K: -9.2 %
hole factor for +0.1 eV enthalpy: 1.552
```
